# Uniqueness of ideal-gas equilibrium despite the flat direction of Gibbs energy: a program that tests the result

```python
# RESULT UNDER TEST
# An ideal-gas mixture at fixed temperature, pressure and element amounts has
# one equilibrium composition. G is flat along uniform scaling n -> c n, but
# scaling changes the element amounts and is therefore not allowed.
# SYMBOLS
# n: species amounts (mol); N: their sum; x = n/N: mole fractions
# A: atoms of each element in each species; b = A n: element amounts (mol)
# g: standard chemical potentials divided by RT; P: pressure / 1 bar
# gibbs(n): G/RT in mol; D(x||z) = sum x ln(x/z): relative entropy
# Reaction data are round, rough typical values, not computed or measured here.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import null_space
from scipy.special import rel_entr, xlogy

rng = np.random.default_rng(7)
names = ["H2", "HCl", "GaCl", "GaCl3", "Ga2Cl6"]
A = np.array([[2, 1, 0, 0, 0],      # H
              [0, 1, 1, 3, 6],      # Cl
              [0, 0, 1, 1, 2]], float)  # Ga
# columns: GaCl3 + H2 -> GaCl + 2 HCl  and  2 GaCl3 -> Ga2Cl6
V = np.array([[-1, 2, 1, -1, 0], [0, 0, 0, -2, 1]], float).T
feed = np.array([0.9, 0.0, 0.0, 0.1, 0.0])
b = A @ feed
T = 900.0
p_torr = 760.0
p = p_torr * const.torr
P = p / const.bar
RT = const.R * T
dH = np.array([165e3, -90e3])       # J/mol
dS = np.array([155.0, -150.0])      # J/(mol K)
dG = dH - T * dS
K = np.exp(-dG / RT)


def standard_potentials(reaction_energy):
    g3 = -reaction_energy[0] / RT
    return np.array([0, 0, 0, g3, 2 * g3 + reaction_energy[1] / RT])


g = standard_potentials(dG)


def gibbs(n, pot=g):
    return np.sum(n * (pot + np.log(P)) + xlogy(n, n / n.sum()))


def potential(n, pot=g):
    return pot + np.log(P) + np.log(n / n.sum())


def hessian(n):
    return np.diag(1 / n) - 1 / n.sum()


def divergence(n, m):
    return np.sum(rel_entr(n / n.sum(), m / m.sum()))


def minimize_gibbs(start, pot=g):
    """Damped Newton descent that moves only along the two reactions."""
    n = start.copy()
    for _ in range(500):
        slope = V.T @ potential(n, pot)
        if np.max(np.abs(slope)) < 1e-11:
            return n
        move = V @ np.linalg.solve(V.T @ hessian(n) @ V, -slope)
        old, t = gibbs(n, pot), 1.0
        while t > 1e-14:
            trial = n + t * move
            if np.all(trial > 0) and gibbs(trial, pot) <= old + 1e-14:
                break
            t /= 2
        assert t > 1e-14, "line search failed"
        n = trial
    raise AssertionError("minimization did not converge")


# The reactions conserve elements and span all allowed displacements.
assert np.all(A @ V == 0)
assert np.linalg.matrix_rank(A) == 3 and np.linalg.matrix_rank(V) == 2

# Chemical potential and curvature against finite differences of G.
for _ in range(20):
    n = rng.uniform(0.3, 1.5, 5)
    v = rng.normal(size=5)
    h = 1e-4
    up, mid, down = gibbs(n + h * v), gibbs(n), gibbs(n - h * v)
    assert abs((up - down) / (2 * h) - v @ potential(n)) < 1e-5
    second = (up - 2 * mid + down) / h**2
    squares = np.sum(n * (v / n - v.sum() / n.sum())**2)
    assert abs(second - squares) < 1e-4 * (1 + squares)
    assert abs(second - v @ hessian(n) @ v) < 1e-4 * (1 + squares)
    along_ray = (gibbs(n * (1 + h)) - 2 * mid + gibbs(n * (1 - h))) / h**2
    assert abs(along_ray) < 1e-5
    eig = np.linalg.eigvalsh(hessian(n))
    assert abs(eig[0]) < 1e-12 and eig[1] > 0.1

# Finite convexity gap, including states with absent species.
for _ in range(50):
    n, m = rng.uniform(0.1, 2, (2, 5))
    n[rng.integers(5)] = 0
    m[rng.integers(5)] = 0
    t = rng.uniform(0.1, 0.9)
    mix = t * n + (1 - t) * m
    gap = t * gibbs(n) + (1 - t) * gibbs(m) - gibbs(mix)
    entropy_gap = (t * n.sum() * divergence(n, mix)
                   + (1 - t) * m.sum() * divergence(m, mix))
    assert abs(gap - entropy_gap) < 1e-11 and gap > 0
    ray_gap = t * gibbs(n) + (1 - t) * gibbs(3 * n) - gibbs((3 - 2 * t) * n)
    assert abs(ray_gap) < 1e-11

# All complex solutions of mass action; count those with positive amounts.
X, Y = sp.symbols("X Y")            # extents of the two reactions, mol
h2 = sp.Rational(str(feed[0])) - X
tri = sp.Rational(str(feed[3])) - X - 2 * Y
total = h2 + 2 * X + X + tri + Y
KA, KB, PR = [sp.Rational(float(q)) for q in (K[0], K[1], P)]
eq1 = sp.expand(4 * X**3 * PR - KA * tri * h2 * total)
eq2 = sp.expand(Y * total - KB * PR * tri**2)
eliminant = sp.Poly(sp.resultant(eq1, eq2, Y), X)
roots = eliminant.nroots(n=30, maxsteps=500)
physical = []
for xr in roots:
    if not xr.is_real:
        continue
    for yr in sp.Poly(eq2.subs(X, xr), Y).nroots(n=30, maxsteps=500):
        if yr.is_real and abs(eq1.subs({X: xr, Y: yr})) < 1e-15:
            amounts = feed + V @ np.array([float(xr), float(yr)])
            amounts[4] = float(yr)
            if np.all(amounts > 0):
                physical.append(amounts)
assert len(physical) == 1
eq = physical[0]

# Constrained minimization from many starts reaches that same root.
corners = np.array([[0, 0], [0.1, 0], [0, 0.05]])
starts = [feed + V @ (rng.dirichlet([1, 1, 1]) @ corners) for _ in range(30)]
ends = np.array([minimize_gibbs(s) for s in starts])
spread = np.max(np.abs(ends - eq))
assert spread < 1e-11
assert np.max(np.abs(ends[:, 4] / eq[4] - 1)) < 1e-7

# Element multipliers and the global energy certificate.
lam = np.linalg.lstsq(A.T, potential(eq), rcond=None)[0]
assert np.max(np.abs(A.T @ lam - potential(eq))) < 1e-8
assert abs(lam @ b - gibbs(eq)) < 1e-9
for n in starts + [feed, feed + V @ corners[1], feed + V @ corners[2]]:
    n = np.maximum(n, 0)            # removes rounding below zero at corners
    excess = gibbs(n) - gibbs(eq)
    assert abs(excess - n.sum() * divergence(n, eq)) < 1e-10
    assert excess > 0

# A change of element reference energies leaves the composition unchanged.
shifted = g + A.T @ np.array([0.7, -1.2, 2.1])
assert np.max(np.abs(minimize_gibbs(starts[0], shifted) - eq)) < 1e-10

# Absent species: the initial slope diverges as W0 ln(epsilon).
inner = feed + V @ np.array([0.05, 0.01])
W0 = inner[feed == 0].sum()
slopes = [(gibbs(feed + e * (inner - feed)) - gibbs(feed)) / e
          for e in (1e-6, 1e-8)]
assert abs((slopes[1] - slopes[0]) / np.log(1e-2) - W0) < 1e-4

# Fixed amounts remove the flat direction; fixed ratios alone do not.
basis = null_space(A)
fixed_eig = np.linalg.eigvalsh(basis.T @ hessian(eq) @ basis)
ratios = np.array([b[2] * A[0] - b[0] * A[2], b[2] * A[1] - b[1] * A[2]])
loose = null_space(ratios)
loose_eig, loose_vec = np.linalg.eigh(loose.T @ hessian(eq) @ loose)
flat = loose @ loose_vec[:, 0]
assert fixed_eig[0] > 1 and abs(loose_eig[0]) < 1e-8
assert abs(abs(flat @ eq) / np.linalg.norm(eq) - 1) < 1e-8

# Curvature along the first reaction, checked by differences of G.
h = 1e-4
curv = V[:, 0] @ hessian(eq) @ V[:, 0]
curv_fd = (gibbs(eq + h * V[:, 0]) - 2 * gibbs(eq)
           + gibbs(eq - h * V[:, 0])) / h**2
assert abs(curv_fd / curv - 1) < 1e-4

# A finite example of the gap: undecomposed feed and full decomposition.
full = np.maximum(feed + V @ corners[1], 0)
middle = (feed + full) / 2
E_feed, E_full, E_mid = [RT * (gibbs(n) - gibbs(eq))
                         for n in (feed, full, middle)]
gap_J = (E_feed + E_full) / 2 - E_mid
assert gap_J > 0

# Sizes of neglected effects, with rough data.
x = eq / eq.sum()
conversion = 100 * eq[2] / b[2]
changed = []
for shift in (-10e3, 10e3):
    n = minimize_gibbs(starts[0], standard_potentials(dG + [shift, 0]))
    changed.append(100 * n[2] / b[2])
assert changed[0] > conversion > changed[1]
H_liq, S_liq = -10e3, -60.0         # GaCl + H2/2 -> Ga(liquid) + HCl
K_liq = np.exp(-(H_liq - T * S_liq) / RT)
a_Ga = K_liq * x[2] * np.sqrt(x[0] * P) / x[1]
assert a_Ga < 1
B_size = 500e-6                   # m3/mol, rough second virial magnitude
nonideal = B_size * p / RT
H_atom, S_atom = 440e3, 110.0       # H2 -> 2 H
p_H = np.sqrt(np.exp(-(H_atom - T * S_atom) / RT) * x[0] * P)
p_H_torr = p_H * const.bar / const.torr
x_limit = 0.01 * b[2] / eq.sum()    # GaCl + HCl -> GaCl2 + H2/2
K_limit = x_limit * np.sqrt(x[0] * P) / (x[2] * x[1] * P)
G_limit = -RT * np.log(K_limit)

print(f"temperature: {T:.0f} K; pressure: {p_torr:.0f} Torr")
print(f"pressure / 1 bar: {P:.5f}; RT: {RT/1e3:.4f} kJ/mol")
print(f"feed H2, GaCl3: {feed[0]:.2f}, {feed[3]:.2f} mol")
print(f"element amounts H, Cl, Ga: {b[0]:.2f}, {b[1]:.2f}, {b[2]:.2f} mol")
for label, i in (("GaCl3 + H2 -> GaCl + 2HCl", 0), ("2GaCl3 -> Ga2Cl6", 1)):
    print(f"{label}: dH {dH[i]/1e3:.0f} kJ/mol, dS {dS[i]:.0f} J/(mol K)")
    print(f"  dG {dG[i]/1e3:.2f} kJ/mol, K {K[i]:.5g} (dimensionless)")
print(f"mass-action eliminant: degree {eliminant.degree()}, "
      f"roots {len(roots)}, physical solutions {len(physical)}")
print(f"minimizations: {len(starts)}; largest deviation {spread:.1e} mol")
for name, amount, frac in zip(names, eq, x):
    print(f"{name}: {amount:.6g} mol; partial pressure {frac*p_torr:.5g} Torr")
print(f"total equilibrium amount: {eq.sum():.6f} mol")
print(f"gallium present as GaCl: {conversion:.2f} %")
print(f"smallest allowed curvature / RT: {fixed_eig[0]:.4f} 1/mol")
print(f"smallest ratio-only curvature / RT: {abs(loose_eig[0]):.1e} 1/mol")
print(f"curvature along first reaction / RT: {curv:.4f} 1/mol")
print(f"G above minimum, feed: {E_feed:.3f} J")
print(f"feed relative entropy D(x||x*): {divergence(feed, eq):.6f}")
print(f"G above minimum, full decomposition: {E_full:.3f} J")
print(f"G above minimum, their midpoint: {E_mid:.3f} J")
print(f"midpoint convexity gap: {gap_J:.3f} J")
print(f"GaCl share if first dG is 10 kJ/mol lower: {changed[0]:.2f} %")
print(f"GaCl share if first dG is 10 kJ/mol higher: {changed[1]:.2f} %")
print(f"liquid Ga reaction: dH {H_liq/1e3:.0f} kJ/mol, "
      f"dS {S_liq:.0f} J/(mol K)")
print(f"gallium activity relative to liquid: {a_Ga:.3e}")
print(f"rough virial magnitude: {B_size*1e6:.0f} cm3/mol")
print(f"non-ideality |B|p/RT: {nonideal:.5f}")
print(f"H2 -> 2H: dH {H_atom/1e3:.0f} kJ/mol, dS {S_atom:.0f} J/(mol K)")
print(f"atomic hydrogen partial pressure: {p_H_torr:.2e} Torr")
print(f"GaCl2 below 1% of Ga if GaCl + HCl -> GaCl2 + H2/2 has "
      f"dG above {G_limit/1e3:.2f} kJ/mol")
print("all assertions hold")
```

Printed output:

```
temperature: 900 K; pressure: 760 Torr
pressure / 1 bar: 1.01325; RT: 7.4830 kJ/mol
feed H2, GaCl3: 0.90, 0.10 mol
element amounts H, Cl, Ga: 1.80, 0.30, 0.10 mol
GaCl3 + H2 -> GaCl + 2HCl: dH 165 kJ/mol, dS 155 J/(mol K)
  dG 25.50 kJ/mol, K 0.033117 (dimensionless)
2GaCl3 -> Ga2Cl6: dH -90 kJ/mol, dS -150 J/(mol K)
  dG 45.00 kJ/mol, K 0.0024452 (dimensionless)
mass-action eliminant: degree 6, roots 6, physical solutions 1
minimizations: 30; largest deviation 2.2e-16 mol
H2: 0.836027 mol; partial pressure 597.18 Torr
HCl: 0.127945 mol; partial pressure 91.392 Torr
GaCl: 0.0639726 mol; partial pressure 45.696 Torr
GaCl3: 0.0360214 mol; partial pressure 25.73 Torr
Ga2Cl6: 3.02153e-06 mol; partial pressure 0.0021583 Torr
total equilibrium amount: 1.063970 mol
gallium present as GaCl: 63.97 %
smallest allowed curvature / RT: 10.7013 1/mol
smallest ratio-only curvature / RT: 5.5e-12 1/mol
curvature along first reaction / RT: 74.9126 1/mol
G above minimum, feed: 1724.629 J
feed relative entropy D(x||x*): 0.230472
G above minimum, full decomposition: 465.004 J
G above minimum, their midpoint: 55.351 J
midpoint convexity gap: 1039.465 J
GaCl share if first dG is 10 kJ/mol lower: 80.82 %
GaCl share if first dG is 10 kJ/mol higher: 46.74 %
liquid Ga reaction: dH -10 kJ/mol, dS -60 J/(mol K)
gallium activity relative to liquid: 1.247e-03
rough virial magnitude: 500 cm3/mol
non-ideality |B|p/RT: 0.00677
H2 -> 2H: dH 440 kJ/mol, dS 110 J/(mol K)
atomic hydrogen partial pressure: 8.52e-08 Torr
GaCl2 below 1% of Ga if GaCl + HCl -> GaCl2 + H2/2 has dG above 16.22 kJ/mol
all assertions hold
```
